# Axiotaxy: one-dimensional plane matching along a curved interface: a program that tests the result

```python
"""Axiotaxy: registry of one plane family across flat and curved interfaces.

Result under test: film and substrate planes g.r = integer stay in registry
on an interface with non-parallel normals only if g_film = g_substrate.
On one flat facet of normal n, g_film - g_substrate = lambda*n is sufficient.
|g| = 1/d, d = plane spacing; theta = angle between g and n;
psi = free film rotation about g. Lengths are in bohr, g in 1/bohr.
All lattices are rigid models, not named materials.
"""
import itertools
import numpy as np
from scipy.optimize import fsolve, brentq
from scipy.special import j0

norm = np.linalg.norm
rng = np.random.default_rng(4)


def unit(v):
    return np.asarray(v, float) / norm(v)


def frame(v):
    """Right-handed orthonormal frame whose first column is along v."""
    u = unit(v)
    e1 = unit(np.cross(u, np.eye(3)[np.argmin(abs(u))]))
    return np.column_stack([u, e1, np.cross(u, e1)])


def rotation(source, target, psi):
    """Rotate source onto target, then leave angle psi about target."""
    c, s = np.cos(psi), np.sin(psi)
    spin = np.array([[1, 0, 0], [0, c, -s], [0, s, c]])
    return frame(target) @ spin @ frame(source).T


# Model lattices and the equal-spacing choice
a_sub = 10.0
g_sub = np.array([2.0, 0.0, 2.0]) / a_sub
a_film, b_film = 9.6, 6.4
c_film = 1 / np.sqrt(g_sub @ g_sub - 4 / a_film**2 - 1 / b_film**2)
edges = np.array([a_film, b_film, c_film])
g_film0 = np.array([2.0, 1.0, 1.0]) / edges
d_sub = 1 / norm(g_sub)


def point_spacing(points, direction):
    heights = np.unique(np.round(points @ unit(direction), 7))
    heights = heights[abs(heights) < 12]
    gaps = np.diff(heights)
    assert np.ptp(gaps) < 1e-5
    return gaps.mean()


cells = np.array(list(itertools.product(range(-7, 8), repeat=3)), float)
fcc = 0.5 * a_sub * cells @ np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
spacing_sub = point_spacing(fcc, g_sub)
spacing_film = point_spacing(cells * edges, g_film0)
assert abs(spacing_sub - d_sub) < 1e-5
assert abs(spacing_film - spacing_sub) < 1e-5
print(f"substrate cubic edge: {a_sub:.3f} bohr")
print(f"film edges a, b, c: {a_film:.3f}, {b_film:.3f}, {c_film:.5f} bohr")
print(f"substrate (202) spacing from points: {spacing_sub:.5f} bohr")
print(f"film (211) spacing from points: {spacing_film:.5f} bohr")
print(f"length of common g: {norm(g_sub):.6f} 1/bohr")

# Trace periods on two facets from explicit plane intersections
facets = {"001": unit([0, 0, 1]), "111": unit([1, 1, 1])}
for name, n in facets.items():
    system = np.array([n, g_sub])
    p0 = np.linalg.lstsq(system, np.array([0.0, 2.0]), rcond=None)[0]
    p1 = np.linalg.lstsq(system, np.array([0.0, 3.0]), rcond=None)[0]
    period = norm(p1 - p0)
    theta = np.arccos(unit(g_sub) @ n)
    assert abs(period - d_sub / np.sin(theta)) < 1e-9
    print(f"facet {name}: theta = {np.degrees(theta):.3f} deg, "
          f"trace period = {period:.5f} bohr")


def numerical_matches(n, d_film):
    """Find film vectors of length 1/d_film with matching facet traces."""
    tangents = frame(n)[:, 1:]

    def residual(g):
        return np.r_[tangents.T @ (g - g_sub), g @ g - d_film**-2]

    found = []
    for _ in range(60):
        start = unit(rng.normal(size=3)) / d_film
        g, info, flag, message = fsolve(
            residual, start, full_output=True, xtol=1e-12)
        if norm(residual(g)) < 1e-10:
            if all(norm(g - old) > 1e-6 for old in found):
                found.append(g)
    return found


def formula_matches(n, d_film):
    normal_part = g_sub @ n
    tangential_sq = g_sub @ g_sub - normal_part**2
    root = np.sqrt(d_film**-2 - tangential_sq)
    return [g_sub + (-normal_part + sign * root) * n for sign in (1, -1)]


d_unequal = 0.97 * d_sub
matches = {}
for d_film in (d_sub, d_unequal):
    for name, n in facets.items():
        found = numerical_matches(n, d_film)
        expected = formula_matches(n, d_film)
        assert len(found) == 2
        assert all(min(norm(g - f) for f in found) < 1e-7 for g in expected)
        matches[name, d_film] = found
common = [g for g in matches["001", d_sub]
          if min(norm(g - f) for f in matches["111", d_sub]) < 1e-6]
assert len(common) == 1 and norm(common[0] - g_sub) < 1e-7
separation = min(norm(g - f) for g in matches["001", d_unequal]
                 for f in matches["111", d_unequal])
assert separation > 1e-3
d_too_large = 5.2
assert not numerical_matches(facets["001"], d_too_large)
print(f"equal-spacing solutions on each facet: "
      f"{len(matches['001', d_sub])}, {len(matches['111', d_sub])}")
print(f"solutions common to both facets: {len(common)}")
print(f"unequal film spacing: {d_unequal:.5f} bohr")
print(f"unequal spacing, closest facet solutions: {separation:.6f} 1/bohr")
print(f"film spacing tested with no (001) match: {d_too_large:.3f} bohr")

# Loss of registry with the g_sub planes on a sinusoidal interface.
# The mirror vector is itself a substrate reciprocal vector, so the mirror
# film keeps full registry with that equivalent plane family on any surface.
n0 = facets["001"]
mirror = max(matches["001", d_sub], key=lambda g: norm(g - g_sub))
tilted = min(matches["001", d_unequal], key=lambda g: norm(g - g_sub))
x_phase = np.arange(4096) * 2 * np.pi / 4096
for label, g, heights in (("mirror", mirror, (0.5, 1.0, 6.0)),
                          ("tilted", tilted, (10.0, 30.0))):
    lam = (g - g_sub) @ n0
    print(f"{label} match: lambda = {lam:.6f} 1/bohr")
    for h in heights:
        z = h * np.sin(x_phase)
        average = np.mean(np.exp(2j * np.pi * lam * z))
        assert abs(average - j0(2 * np.pi * lam * h)) < 1e-10
        print(f"  amplitude {h:.1f} bohr: mean phase factor "
              f"{average.real:.5f}")
tilt = np.degrees(np.arccos(np.clip(unit(tilted) @ unit(g_sub), -1, 1)))
print(f"tilt of unequal-spacing planes: {tilt:.4f} deg")

# Film lattice points near real flat and corrugated surfaces
ranges = [np.arange(-int(300 / e) - 1, int(300 / e) + 2) for e in edges]
film_points = np.stack(np.meshgrid(*ranges, indexing="ij"), -1)
film_points = film_points.reshape(-1, 3) * edges
wave_length, wave_height, shell = 200.0, 6.0, 0.8


def atom_registry(g_target, psi, height, probe):
    r = film_points @ rotation(g_film0, g_target, psi).T
    surface = height * np.sin(2 * np.pi * r[:, 0] / wave_length)
    keep = ((abs(r[:, 0]) < 200) & (abs(r[:, 1]) < 200)
            & (abs(r[:, 2] - surface) < shell / 2))
    selected = r[keep]
    assert len(selected) > 100
    return abs(np.mean(np.exp(2j * np.pi * selected @ probe))), len(selected)


print(f"corrugation: amplitude {wave_height:.1f} bohr, "
      f"wavelength {wave_length:.1f} bohr")
print(f"atom shell thickness: {shell:.2f} bohr")
other_probe = np.ones(3) / a_sub
for psi in (0.37, 0.70, 1.91):
    aligned, count = atom_registry(g_sub, psi, wave_height, g_sub)
    other, count = atom_registry(g_sub, psi, wave_height, other_probe)
    assert aligned > 1 - 1e-9 and other < 0.5
    print(f"psi {psi:.2f} rad, {count} atoms: registry (202) {aligned:.5f}, "
          f"(111) {other:.5f}")
flat_mirror, count = atom_registry(mirror, 0.70, 0.0, g_sub)
curved_mirror, count = atom_registry(mirror, 0.70, wave_height, g_sub)
assert flat_mirror > 0.75 and curved_mirror < 0.35
print(f"mirror film atom registry with g_sub planes, flat / corrugated: "
      f"{flat_mirror:.5f} / {curved_mirror:.5f}")

# Closest additional reciprocal-vector match allowed by rotation about g
cutoff = 0.30
indices = np.array(list(itertools.product(range(-4, 5), repeat=3)))
axis = unit(g_sub)
film_to_sub = rotation(g_film0, g_sub, 0.0)
film_list, sub_list = [], []
for hkl in indices:
    gf = film_to_sub @ (hkl / edges)
    gs = hkl / a_sub
    if norm(gf) < cutoff and norm(np.cross(axis, gf)) > 1e-8:
        film_list.append((hkl, gf))
    if (len(set(hkl % 2)) == 1 and norm(gs) < cutoff
            and norm(np.cross(axis, gs)) > 1e-8):
        sub_list.append((hkl, gs))


def least_mismatch(gf, gs):
    parallel = axis @ (gf - gs)
    perpendicular = norm(np.cross(axis, gf)) - norm(np.cross(axis, gs))
    return np.hypot(parallel, perpendicular)


best = min(((least_mismatch(gf, gs), hf, hs, gf, gs)
            for hf, gf in film_list for hs, gs in sub_list),
           key=lambda item: item[0])
angles = np.linspace(0, 2 * np.pi, 36001)
gf, gs = best[3], best[4]
rotated = (np.outer(np.cos(angles), gf)
           + np.outer(np.sin(angles), np.cross(axis, gf))
           + np.outer(1 - np.cos(angles), axis * (axis @ gf)))
scan = norm(rotated - gs, axis=1).min()
assert abs(scan - best[0]) < 1e-5
assert best[0] > 1e-6
print(f"reciprocal cutoff for second match: {cutoff:.2f} 1/bohr")
print(f"closest second pair: film {best[1].tolist()}, "
      f"substrate {best[2].tolist()}")
print(f"least second-pair mismatch: {best[0]:.6f} 1/bohr")

# Local trace period on a circular arc, obtained from plane crossings
radius = 20000.0


def arc(phi):
    return radius * np.array([np.sin(phi), 0 * phi, np.cos(phi) - 1])


for phi in (-0.4, 0.0, 0.4):
    plane = np.floor(g_sub @ arc(phi))
    crossings = [brentq(lambda q: g_sub @ arc(q) - m, phi - 0.02, phi + 0.02)
                 for m in (plane, plane + 1)]
    local_period = radius * (crossings[1] - crossings[0])
    normal = np.array([np.sin(phi), 0, np.cos(phi)])
    sin_theta = norm(np.cross(unit(g_sub), normal))
    assert abs(local_period / (d_sub / sin_theta) - 1) < 2e-3
    print(f"arc angle {phi:.1f} rad: local trace period "
          f"{local_period:.4f} bohr")

# Plane-count difference along an arc and along its chord
strain = 0.01
g_strained = g_sub / (1 + strain)
phi = np.linspace(-0.6, 0.6, 400001)
curve = arc(phi).T
fraction = np.linspace(0, 1, len(phi))[:, None]
chord = curve[0] + fraction * (curve[-1] - curve[0])


def crossings_on(path, g):
    return np.count_nonzero(np.diff(np.floor(path @ g + 0.3)))


expected_loss = abs((g_strained - g_sub) @ (curve[-1] - curve[0]))
losses = [crossings_on(path, g_sub) - crossings_on(path, g_strained)
          for path in (curve, chord)]
# Each endpoint count can differ from its continuous phase by less than one.
assert all(abs(loss - expected_loss) < 2 for loss in losses)
assert losses[0] == losses[1]
beat = 1 / norm(g_strained - g_sub)
assert abs(beat - d_sub * (1 + strain) / strain) < 1e-8
print(f"arc radius: {radius:.0f} bohr; spacing excess: {100*strain:.2f} %")
print(f"plane-count difference, arc / chord / phase: "
      f"{losses[0]} / {losses[1]} / {expected_loss:.3f}")
print(f"aligned-plane beat length: {beat:.3f} bohr")

# Combined spacing and angular error on a closed curved interface
small_strain, omega = 0.005, np.radians(0.5)
c, s = np.cos(omega), np.sin(omega)
turn_y = np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])
g_error = turn_y @ g_sub / (1 + small_strain)
d_error = d_sub * (1 + small_strain)
dg = np.sqrt(d_sub**-2 + d_error**-2 - 2 * c / (d_sub * d_error))
assert abs(norm(g_error - g_sub) - dg) < 1e-12
diameter = 100.0
sphere = rng.normal(size=(100000, 3))
sphere *= diameter / 2 / norm(sphere, axis=1)[:, None]
phase_range = np.ptp(sphere @ (g_error - g_sub))
assert phase_range <= dg * diameter + 1e-12
assert phase_range > 0.999 * dg * diameter
print(f"combined errors: spacing {100*small_strain:.2f} %, "
      f"angle {np.degrees(omega):.2f} deg")
print(f"combined mismatch |delta g|: {dg:.7f} 1/bohr")
print(f"combined-error beat length: {1/dg:.3f} bohr")
print(f"phase range on sphere of diameter {diameter:.0f} bohr: "
      f"{phase_range:.5f} turns")
print("done: every assertion held")
```

It prints:

```
substrate cubic edge: 10.000 bohr
film edges a, b, c: 9.600, 6.400, 9.05983 bohr
substrate (202) spacing from points: 3.53553 bohr
film (211) spacing from points: 3.53553 bohr
length of common g: 0.282843 1/bohr
facet 001: theta = 45.000 deg, trace period = 5.00000 bohr
facet 111: theta = 35.264 deg, trace period = 6.12372 bohr
equal-spacing solutions on each facet: 2, 2
solutions common to both facets: 1
unequal film spacing: 3.42947 bohr
unequal spacing, closest facet solutions: 0.010584 1/bohr
film spacing tested with no (001) match: 5.200 bohr
mirror match: lambda = -0.400000 1/bohr
  amplitude 0.5 bohr: mean phase factor 0.64251
  amplitude 1.0 bohr: mean phase factor -0.05496
  amplitude 6.0 bohr: mean phase factor -0.03045
tilted match: lambda = 0.012191 1/bohr
  amplitude 10.0 bohr: mean phase factor 0.85861
  amplitude 30.0 bohr: mean phase factor 0.05666
tilt of unequal-spacing planes: 1.6941 deg
corrugation: amplitude 6.0 bohr, wavelength 200.0 bohr
atom shell thickness: 0.80 bohr
psi 0.37 rad, 223 atoms: registry (202) 1.00000, (111) 0.00910
psi 0.70 rad, 233 atoms: registry (202) 1.00000, (111) 0.00960
psi 1.91 rad, 229 atoms: registry (202) 1.00000, (111) 0.01927
mirror film atom registry with g_sub planes, flat / corrugated: 0.84676 / 0.00475
reciprocal cutoff for second match: 0.30 1/bohr
closest second pair: film [0, -1, -1], substrate [-2, 0, 0]
least second-pair mismatch: 0.012042 1/bohr
arc angle -0.4 rad: local trace period 3.8154 bohr
arc angle 0.0 rad: local trace period 5.0006 bohr
arc angle 0.4 rad: local trace period 9.4003 bohr
arc radius: 20000 bohr; spacing excess: 1.00 %
plane-count difference, arc / chord / phase: 45 / 45 / 44.724
aligned-plane beat length: 357.089 bohr
combined errors: spacing 0.50 %, angle 0.50 deg
combined mismatch |delta g|: 0.0028359 1/bohr
combined-error beat length: 352.626 bohr
phase range on sphere of diameter 100 bohr: 0.28358 turns
done: every assertion held
```
